# Why basal divacancies in 4H-SiC split the spin triplet completely

**Question.** A neutral divacancy in 4H silicon carbide has a spin-triplet ground state. Without a magnetic field, why does a basal divacancy have three distinct transition frequencies within this triplet, while an axial one keeps two of its three levels degenerate?

**Answer.** The cause is the symmetry of the crystal around the missing pair. An axial pair lies on a threefold axis, which makes the two directions perpendicular to it equivalent for the spin. A basal pair has a single mirror plane, so all three spin directions may differ in energy. The tilt of the basal pair is not in itself the reason: in cubic SiC every divacancy has a threefold axis, whichever way its bond points. The hexagonal stacking removes that axis from the tilted bonds.

## The missing pair and its surroundings

A divacancy is a missing Si atom together with a missing neighbouring C atom. I assume that its ground state has no orbital degeneracy, that relaxation keeps the symmetry of the site, and that external strain, electric fields and nuclear spins can be neglected.

Take 4H-SiC as a sequence of layers in the order ABCB, repeated along the $c$ axis. The letters name three horizontal positions of a triangular lattice. In each layer a C atom sits directly above a Si atom, at the same letter. The C atom also has three bonds to Si atoms of the next layer, at an angle of $\arccos(1/3)=70.5^\circ$ to $c$ in the ideal tetrahedral structure.

A layer is called $h$ if the layers below and above it carry the same letter, and $k$ if they carry different letters. In ABCB the two types alternate. Bonds along $c$ therefore join sites of like type and give the axial divacancies $hh$ and $kk$. Tilted bonds join unlike types and give the basal divacancies $hk$ and $kh$.

The two types differ geometrically. Look along a vertical Si–C bond. The other three neighbours of the Si atom lie in the layer below, and those of the C atom in the layer above. If these layers carry the same letter, the two sets of bonds point in the same horizontal directions, and the bond is eclipsed. If the letters differ, the sets are staggered. On a tilted bond, the bond vectors at the Si end are the negatives of those at the C end, so the arrangement is again staggered. Thus every $h$ atom has one eclipsed bond and a $k$ atom has none. A symmetry operation of the crystal cannot turn an $h$ atom into a $k$ atom.

A symmetry of the defect must leave both vacancies in place, because they are of different species. It must also permute the three remaining C neighbours of the missing Si atom. There are six permutations of three objects, hence at most six operations.

For an axial pair all six exist. A vertical line through any letter position is a threefold axis of all three triangular lattices A, B and C. A vertical plane through that line and a neighbouring letter position is a mirror of all three lattices, and there are three such planes. The group is $C_{3v}$.

For a basal pair, the three remaining C neighbours are one atom directly above the missing Si atom, of the same type as it, and two atoms on tilted bonds, of the other type. A threefold rotation would have to carry the first into one of the others, which is forbidden. What remains is the identity and the exchange of the two equivalent atoms. The exchange is the mirror plane that contains $c$ and the missing bond. The group is $C_{1h}$, with two operations.

The six atoms nearest to the vacancies do not reveal this loss in the ideal structure. They lie 1.26 bond lengths from the midpoint of the pair, and a threefold rotation about the tilted bond still maps them onto one another. Applying that rotation numerically to the ideal atomic positions shows the first mismatch at 1.57 bond lengths. The symmetry is broken by the next surroundings, which then act on the nearest atoms.

## From symmetry to three levels

At zero field the spin Hamiltonian of the triplet, to second order in the spin operators, is

$$H=\sum_{ab}D_{ab}S_aS_b,\qquad D_{ab}=D_{ba},\qquad \sum_a D_{aa}=0 .$$

For spin 1 this is general: terms linear in spin are excluded by time reversal, products of more than two spin operators reduce to lower ones, and the trace only shifts all levels together.

Consider first a threefold axis along $z$. For a unit vector $\mathbf u$ perpendicular to $z$, at azimuth $\varphi$,

$$\mathbf u\cdot\mathbf D\cdot\mathbf u=a+b\cos2\varphi+c\sin2\varphi .$$

A rotation by $120^\circ$ changes $2\varphi$ by $240^\circ$. The expression can stay the same for every $\varphi$ only if $b=c=0$. Likewise $\mathbf z\cdot\mathbf D\cdot\mathbf u$ varies as $\cos\varphi$ and $\sin\varphi$, and must vanish. With zero trace, one parameter is left:

$$\mathbf D=\mathrm{diag}\left(-\tfrac D3,\,-\tfrac D3,\,\tfrac{2D}3\right).$$

Now keep only the mirror $y\to-y$. It requires $D_{xy}=D_{yz}=0$, but allows $D_{xz}$ and unequal diagonal elements. With zero trace, three parameters remain. One of them is an angle, by which the axes can be turned within the mirror plane to remove $D_{xz}$. In these principal axes

$$D_x=-\tfrac D3+E,\qquad D_y=-\tfrac D3-E,\qquad D_z=\tfrac{2D}3 .$$

To find the levels, use the states $|x\rangle,|y\rangle,|z\rangle$ defined by

$$S_a|b\rangle=i\sum_c\varepsilon_{abc}|c\rangle .$$

Then $S_x|x\rangle=0$, while $S_x|y\rangle=i|z\rangle$ and $S_x|z\rangle=-i|y\rangle$ give $S_x^2|y\rangle=|y\rangle$ and $S_x^2|z\rangle=|z\rangle$. The other components follow by cyclic exchange. The energy of $|x\rangle$ is therefore $D_y+D_z$, which equals $-D_x$ because the trace is zero. The three energies are

$$\mathcal E_x=\tfrac D3-E,\qquad \mathcal E_y=\tfrac D3+E,\qquad \mathcal E_z=-\tfrac{2D}3 .$$

For $D>0$ and $|E|\le D/3$, the transition frequencies, with energies expressed as frequencies, are

$$\boxed{\;\nu_1=D-|E|,\qquad \nu_2=D+|E|,\qquad \nu_3=2|E|\;}$$

For negative $D$, replace $D$ by $|D|$. The bound on $|E|$ is a convention: $z$ is the principal axis whose value has the largest magnitude.

In the axial case $E=0$. Then $\nu_1=\nu_2=D$ and $\nu_3=0$. The degenerate states $|x\rangle$ and $|y\rangle$ can be combined into $|x\rangle\pm i|y\rangle$, which have spin projection $m=\pm1$ along $z$; the state $|z\rangle$ has $m=0$. This degeneracy comes from the threefold axis. Kramers' theorem does not supply it, since that theorem concerns half-integer spin.

In the basal case symmetry permits $E\ne0$ but does not fix its size. The three frequencies are nonzero and distinct when $0<|E|<D/3$. At $|E|=D/3$ the levels are equally spaced, and $\nu_1=\nu_3=2D/3$.

All three frequencies belong to one defect. They do not arise from basal defects lying in different directions: turning a defect about $c$ turns its principal axes but leaves the principal values, and hence the zero-field frequencies, unchanged.

Each transition can be driven by a microwave magnetic field. Since $S_z|x\rangle=i|y\rangle$, a field component along $z$ drives $\nu_3$; components along $x$ and $y$ drive the transitions between $|z\rangle$ and the other two states. Net absorption also needs a population difference. If light prepares the defect in $|z\rangle$ and leaves the upper two levels equally populated, the lines at $D\pm|E|$ appear and the one at $2|E|$ does not.

## What makes $E$ nonzero

Symmetry says that $E$ may appear. A small model shows one way in which it does. Keep the three dangling orbitals on the C atoms around the missing Si atom, and put four electrons in them. This count is an assumption of the model: of the six dangling-bond electrons of the neutral divacancy, the other two are taken to be paired in a lower orbital that is left out. Orbital 1 lies in the mirror plane of the basal defect; orbitals 2 and 3 are mirror images. Let $t<0$ be the hopping between any two orbitals, and let $\delta$ be the energy of orbital 1 relative to the others:

$$h=\begin{pmatrix}\delta&t&t\\ t&0&t\\ t&t&0\end{pmatrix}.$$

For an axial defect the three atoms are equivalent and $\delta=0$. For a basal defect atom 1 has different surroundings, so nothing keeps $\delta$ at zero.

The lowest orbital $\mathbf w=(w_1,w_2,w_3)$ holds two electrons. The upper orbitals $\mathbf u$ and $\mathbf v$ hold one each, with parallel spins. Equivalently, there are two holes in $\mathbf u$ and $\mathbf v$. In a triplet their spatial state is antisymmetric, so the probability of finding them on sites $i$ and $j$ is

$$P_{ij}=(u_iv_j-u_jv_i)^2=(\mathbf u\times\mathbf v)_k^2=w_k^2 ,$$

where $k$ is the third site. The last step holds because $\mathbf u,\mathbf v,\mathbf w$ are real orthonormal vectors in three dimensions. Sites $i$ and $j$ then carry one electron spin each, and site $k$ carries a pair with no net spin.

An on-site repulsion $U$ does not alter this distribution. Two triplet holes never share a site, so one site is doubly occupied in every configuration and the repulsion energy is the constant $U$. It does matter for the singlets, which it helps to keep above the triplet.

**The dipole interaction.** Two electron spins at distance $r$ along the unit vector $\mathbf n$ interact through

$$H_{\rm dd}=J\left[\mathbf s_1\cdot\mathbf s_2-3(\mathbf s_1\cdot\mathbf n)(\mathbf s_2\cdot\mathbf n)\right],\qquad J=\frac{g^2\alpha^2}{4r^3}.$$

Here $J$ is in Hartree atomic units, $\alpha$ is the fine-structure constant and $g$ the electron $g$ factor. The factor $1/4$ comes from the two Bohr magnetons, each equal to $1/2$.

To write this in terms of $\mathbf S=\mathbf s_1+\mathbf s_2$, expand the symmetric product. For spin one-half, $s_as_b+s_bs_a=\delta_{ab}/2$, so

$$S_aS_b+S_bS_a=\delta_{ab}+2(s_{1a}s_{2b}+s_{1b}s_{2a}).$$

Contract both sides with the traceless tensor $\delta_{ab}-3n_an_b$. The term $\delta_{ab}$ drops out, and

$$H_{\rm dd}=\frac J2\sum_{ab}(\delta_{ab}-3n_an_b)S_aS_b .$$

The dipole energy is far smaller than the electronic gaps, so to leading order it may be averaged over the positions of the two spins:

$$D_{ab}=\frac J2\left(\delta_{ab}-3\langle n_an_b\rangle\right).$$

**The average over the triangle.** Put the sites at the corners of an equilateral triangle of side $r$, with $z$ normal to its plane and site 1 on the $x$ axis. Write $p=w_1^2$. The pair (2,3) has probability $p$ and lies along $y$. The pairs (1,2) and (1,3) have probability $(1-p)/2$ each, and directions $(\sqrt3/2,\mp1/2,0)$. Hence

$$\langle n_x^2\rangle=\frac{3(1-p)}4,\qquad \langle n_y^2\rangle=p+\frac{1-p}4=\frac{1+3p}4,\qquad \langle n_z^2\rangle=0 .$$

The product $n_xn_y$ averages to zero, since the two slanted pairs contribute with opposite signs. From $D_z=J/2=2D/3$ it follows that

$$D=\frac{3J}4=\frac34\,\frac{g^2}4\,\frac{\alpha^2}{r^3}.$$

From $2E=D_x-D_y$,

$$2E=-\frac{3J}2\left(\langle n_x^2\rangle-\langle n_y^2\rangle\right)=-\frac{3J}2\cdot\frac{2-6p}4=\frac{3J}4(3p-1),$$

and therefore

$$\frac ED=\frac{3p-1}2 .$$

Equal sites give $p=1/3$ and $E=0$. If orbital 1 is lowered, the electron pair sits there more often and the two unpaired spins are more often on sites 2 and 3. Their mutual direction then favours $y$, and the equivalence of $x$ and $y$ is lost. In this model $D$ does not depend on $p$, because all pairs have the same length and lie in the same plane.

**The weight $p$.** By mirror symmetry each orbital is either odd or even under exchange of sites 2 and 3. The odd one, $(0,1,-1)$, has energy $-t=|t|$. The even ones have the form $(q,1,1)$, and one of them is found below to have an energy less than $-|t|$, so $\mathbf w\propto(q,1,1)$. With $\varepsilon$ the orbital energy, the eigenvalue equations are

$$\delta q+2t=\varepsilon q,\qquad tq+t=\varepsilon .$$

Insert the second into the first, divide by $t=-|t|$, and write $x=\delta/|t|$:

$$q^2+(1+x)q-2=0,\qquad q=\frac{-(1+x)+\sqrt{(1+x)^2+8}}2,\qquad p=\frac{q^2}{q^2+2}.$$

The positive root gives the lowest orbital, because $\varepsilon=-|t|(q+1)$ falls as $q$ grows. For small $x$, the quadratic equation gives $q=1-x/3+2x^2/27+\dots$, and then

$$p=\frac13-\frac{4x}{27}+\frac{2x^2}{81}+\dots,\qquad \frac ED=-\frac{2x}9+\frac{x^2}{27}+\dots$$

The splitting is thus linear in the inequivalence of the sites when that is small.

The opposite limit is a strongly lowered orbital 1, where $p\to1$. The unpaired spins then stay on sites 2 and 3, and $D_x=D_z=J/2$, $D_y=-J$. Two levels coincide again, now because a single pair of point dipoles has its own symmetry axis, along $y$. The labels $D$ and $E$ would have to be reassigned there. This triplet would also no longer be the ground state, since two electrons on two sites with hopping and repulsion form a singlet ground state. The formulas are meant for the weakly distorted triangle.

## Numbers for the model

Take round parameters: $r=6$ bohr, $t=-0.03$ hartree and $U=0.3$ hartree. With $g=2.0023$,

$$J=\frac{g^2\alpha^2}{4\cdot 6^3}=2.471\times10^{-7}\ \text{hartree},$$

$$D=\tfrac34J=1.853\times10^{-7}\ \text{hartree},\quad\text{or } 1.219\ \text{GHz}.$$

Is the triplet the ground state here? Numerical diagonalization of the Hamiltonian in all 15 four-electron states says yes. At $\delta=0$ the next level lies 0.025 hartree higher, and at $\delta=\pm0.006$ hartree it lies 0.023 hartree higher. These gaps exceed $D$ by about five orders of magnitude, which justifies the averaging of the dipole interaction.

**Equivalent sites, as in an axial defect.** With $\delta=0$, $p=1/3$ and $E=0$. There is one nonzero frequency, 1.219 GHz, and a degenerate upper pair.

**Orbital 1 lowered, as a basal defect allows.** With $\delta=-0.006$ hartree, $x=-0.2$. Then

$$q=\frac{-0.8+\sqrt{0.64+8}}2=1.0697,\qquad p=0.3639,\qquad \frac ED=\frac{3(0.3639)-1}2=0.0459 .$$

This gives $E=0.0559$ GHz, and the frequencies are

$$\nu_1=1.163\ \text{GHz},\qquad \nu_2=1.275\ \text{GHz},\qquad \nu_3=0.112\ \text{GHz}.$$

A shift of one fifth of the hopping thus separates the two upper levels by about 9% of $D$.

**Orbital 1 raised.** With $\delta=+0.006$ hartree, $p=0.3047$ and $E=-0.0523$ GHz. The frequencies are 1.167, 1.272 and 0.105 GHz. The sign of $E$ has changed, which exchanges the order of $|x\rangle$ and $|y\rangle$. The splitting is slightly smaller than before because of the quadratic term: $E/D\approx-0.0444+0.0015$ here, against $+0.0444+0.0015$ for the lowered orbital.

These values illustrate the mechanism and do not predict the lines of a particular divacancy. The model leaves out spin–orbit coupling, the extent of the orbitals, the Si dangling orbitals, and unequal distances and hoppings between the C atoms. The basal mirror symmetry allows unequal hoppings as it allows $\delta$, and they matter as much: at $\delta=0$, a 10% change of the hopping between orbitals 2 and 3 gives $|E|\approx0.027$ GHz. It also keeps the spin axis normal to the triangle, whereas the true basal symmetry lets that axis tilt within the mirror plane.

## Why the words "zero field" matter

A magnetic field $B$ along $z$ adds $\beta S_z$ to the Hamiltonian, with $\beta=g\mu_BB$. In the space of $|x\rangle$ and $|y\rangle$ the Hamiltonian becomes

$$\begin{pmatrix}D/3-E&-i\beta\\ i\beta&D/3+E\end{pmatrix},$$

whose eigenvalues are $D/3\pm\sqrt{E^2+\beta^2}$. The upper pair is split by

$$\Delta=2\sqrt{E^2+\beta^2}.$$

At 1 mT, $\beta=0.0280$ GHz. The axial pair, degenerate without the field, is split by $2\beta=0.056$ GHz. For the basal case with $E=0.0559$ GHz the splitting rises from 0.112 to 0.125 GHz. For a field along the defect's own $z$ axis, $\Delta$ of an axial defect grows linearly from zero, and $\Delta$ of a basal defect starts at $2|E|$ and grows quadratically while $\beta\ll|E|$. The direction matters. A field perpendicular to $z$ splits the axial pair only quadratically, by 0.0006 GHz at 1 mT, and for the basal case with $E>0$ a field along $y$ lowers the splitting slightly, to 0.111 GHz at 1 mT.

A split pair is therefore not by itself proof of a basal defect. A stray field splits the axial pair, and so can a strain or electric field that removes the threefold axis. Either can shift the energies of the three C sites relative to one another, as $\delta$ does. Strain can also make the hoppings and distances between the sites unequal. In an undisturbed crystal at zero field, the axial pair stays degenerate because its three C neighbours are equivalent. In a basal defect the upper two levels separate because the stacking singles out one of the three C neighbours.

Numbers in the example were calculated in double precision.
